# Magnetic-dipole emission rate of a donor spin at 10 GHz: a numerical check

```python
# Result under test: the magnetic-dipole emission rate of a spin 1/2 in vacuum,
#   Gamma = mu0 g^2 muB^2 omega^3 / (6 pi hbar c^3)
#         = alpha^5 g^2 omega^3 / 6   in atomic units.
# g: g factor; muB: Bohr magneton; omega: angular transition frequency;
# alpha: fine-structure constant. The rate is compared with explicit sums over
# the field modes of a finite box. Thermal radiation, a dielectric surrounding,
# a resonator and hyperfine coupling are then sized. Internal units are SI.
import numpy as np
from scipy import constants as sc

hbar, c, mu0, eps0 = sc.hbar, sc.c, sc.mu_0, sc.epsilon_0
muB = sc.physical_constants["Bohr magneton"][0]
g_free = abs(sc.physical_constants["electron g factor"][0])
alpha = sc.fine_structure
hartree = sc.physical_constants["Hartree energy"][0]
time_au = sc.physical_constants["atomic unit of time"][0]

# Inputs; material values are rough typical ones for phosphorus in silicon
freq = 10e9
index_si = 3.4
g_donor = 1.9985
hyperfine = 0.12e9
donor_radius = 2e-9
measured_rate = 1e-4
T_cold, T_room = 1.2, 300.0
Q_res, V_res = 1e5, 3e5 * 1e-18

omega = 2 * np.pi * freq
wavelength = c / freq

# Spin matrices and the transition moment from upper (up) to lower (down)
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
spin = [sx, sy, sz]
spin_element = np.array([s[1, 0] for s in spin])
spin_strength = np.sum(abs(spin_element) ** 2)
moment = -g_free * muB * spin_element
moment_size = np.sqrt(np.sum(abs(moment) ** 2))

# Derived formula, evaluated in atomic units and converted to 1/s
omega_au = hbar * omega / hartree
rate_au = alpha**5 * g_free**2 * omega_au**3 / 6
rate = rate_au / time_au


def mode_sum(box_in_wavelengths, index=1.0):
    """Golden-rule sums over periodic-box modes: magnetic and electric rate.

    The electric dipole is moment/c. The delta function is a narrow Gaussian
    in the integer radius of the mode lattice.
    """
    length = box_in_wavelengths * wavelength
    speed = c / index
    radius0 = box_in_wavelengths * index
    width = 0.7
    nmax = int(np.ceil(radius0 + 6 * width))
    n = np.arange(-nmax, nmax + 1, dtype=float)
    r = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2
                + n[None, None, :]**2)
    pick = np.nonzero(abs(r - radius0) < 6 * width)
    radius = r[pick]
    direction = np.stack([n[i] for i in pick], axis=1) / radius[:, None]
    # The reference axis is not parallel to any lattice vector in the shell
    reference = np.array([1.0, np.sqrt(2), np.sqrt(3)])
    e1 = np.cross(direction, reference)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(direction, e1)
    w = 2 * np.pi * speed * radius / length
    delta = np.exp(-(radius - radius0)**2 / (2 * width**2))
    delta /= np.sqrt(2 * np.pi) * width * (2 * np.pi * speed / length)
    b_squared = mu0 * hbar * w / (2 * length**3)
    e_squared = hbar * w / (2 * eps0 * index**2 * length**3)
    magnetic = electric = 0.0
    for e in (e1, e2):
        b = np.cross(direction, e)
        magnetic += np.sum(b_squared * abs(b @ moment)**2 * delta)
        electric += np.sum(e_squared * abs(e @ (moment / c))**2 * delta)
    factor = 2 * np.pi / hbar**2
    return factor * magnetic, factor * electric


# Gaussian broadening raises a cubic law by 3 width^2/radius^2, below 0.3 %
small_box, small_box_electric = mode_sum(24)
large_box, _ = mode_sum(48)
error_small = small_box / rate - 1
error_large = large_box / rate - 1
assert abs(error_small) < 4e-3
assert abs(error_large) < 1e-3
assert abs(error_large) < abs(error_small)
assert abs(small_box_electric / rate - 1) < 4e-3

# Same box filled with dielectric: the mode sum must grow as index cubed
medium_box, _ = mode_sum(24, index_si)
medium_factor = index_si**3
assert abs(medium_box / (rate * medium_factor) - 1) < 4e-3

# Exponential decay: exact evolution of one level coupled to 801 modes.
# Unit mode spacing; the finite band shifts the result by under 1 %.
offsets = np.arange(-400, 401, dtype=float)
model_rate = 4.0
coupling_model = np.sqrt(model_rate / (2 * np.pi))
ham = np.diag(np.concatenate([[0.0], offsets]))
ham[0, 1:] = ham[1:, 0] = coupling_model
levels, vectors = np.linalg.eigh(ham)
times = np.array([0.5, 1.0, 2.0]) / model_rate
survival = np.array([abs(np.sum(vectors[0]**2 * np.exp(-1j * levels * t)))**2
                     for t in times])
assert np.max(abs(survival - np.exp(-model_rate * times))) < 0.006


# Thermal radiation: photon number from an explicit Boltzmann sum
def thermal_factor(temperature):
    x = hbar * omega / (sc.k * temperature)
    number = np.arange(60000)
    weight = np.exp(-x * number)
    photons = np.sum(number * weight) / np.sum(weight)
    rates = np.array([[-(photons + 1), photons], [photons + 1, -photons]])
    relaxation = np.max(abs(np.linalg.eigvals(rates)))
    formula = 1 / np.tanh(x / 2)
    assert abs(relaxation / formula - 1) < 1e-8
    assert abs(photons / (photons + 1) - np.exp(-x)) < 1e-8
    return photons, formula


photons_cold, factor_cold = thermal_factor(T_cold)
photons_room, factor_room = thermal_factor(T_room)
rate_cold = rate * factor_cold
rate_room = rate * factor_room
rate_upper = rate_room * medium_factor
assert rate_upper < 0.01 * measured_rate

# Resonator: slow eigenvalue of the coupled spin and damped-mode amplitudes
b_vac = np.sqrt(mu0 * hbar * omega / (2 * V_res))
coupling = abs(moment[0]) * b_vac / hbar
kappa = omega / Q_res
amplitudes = np.array([[0, -1j * coupling], [-1j * coupling, -kappa / 2]])
slow = np.min(-2 * np.linalg.eigvals(amplitudes).real)
enhancement = 3 * Q_res * wavelength**3 / (8 * np.pi**2 * V_res)
rate_resonator = rate * enhancement
assert abs(slow / rate_resonator - 1) < 1e-4
assert abs(4 * coupling**2 / kappa / slow - 1) < 1e-4
assert rate_resonator > measured_rate

# Hyperfine coupling to a nuclear spin 1/2; nuclear Zeeman energy left out
unit = np.eye(2)
electron = [np.kron(s, unit) for s in spin]
nucleus = [np.kron(unit, s) for s in spin]
ham_hf = freq * electron[2] + hyperfine * sum(
    a @ b for a, b in zip(electron, nucleus))
energy, states = np.linalg.eigh(ham_hf)
relative = []
for upper in (2, 3):
    total = 0.0
    for lower in range(upper):
        strength = sum(abs(states[:, lower].conj() @ s @ states[:, upper])**2
                       for s in electron)
        total += (energy[upper] - energy[lower])**3 * strength
    relative.append(total / (freq**3 * spin_strength))
first_order = 1.5 * hyperfine / freq
assert abs(relative[0] - (1 - first_order)) < 1e-3
assert abs(relative[1] - (1 + first_order)) < 1e-3

field = hbar * omega / (g_free * muB)
g_change = (g_donor / g_free)**2 - 1
size_ratio = 2 * np.pi * index_si * donor_radius / wavelength
electric_length = moment_size / (sc.e * c)
assert size_ratio < 1e-4 and abs(g_change) < 0.01


def show(label, value, unit_name="", fmt=".3e"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("Transition frequency", freq / 1e9, "GHz", ".1f")
show("Free-electron g factor", g_free, "", ".5f")
show("Magnetic field for this frequency", field, "T", ".4f")
show("Photon energy", hbar * omega / sc.e, "eV", ".4e")
show("Vacuum wavelength", wavelength * 1e3, "mm", ".2f")
show("Cartesian sum of squared spin elements", spin_strength, "", ".3f")
show("Fine-structure constant", alpha, "", ".6e")
show("Angular frequency", omega_au, "atomic units", ".4e")
show("Vacuum emission rate", rate_au, "atomic units", ".4e")
show("Atomic unit of time", time_au, "s", ".4e")
show("Vacuum emission rate", rate, "1/s")
show("Vacuum radiative lifetime", 1 / rate, "s")
show("Vacuum radiative lifetime", 1 / rate / sc.year, "years")
show("Mode-sum rate, box of 24 wavelengths", small_box, "1/s", ".4e")
show("  deviation from formula", 100 * error_small, "%", ".3f")
show("Mode-sum rate, box of 48 wavelengths", large_box, "1/s", ".4e")
show("  deviation from formula", 100 * error_large, "%", ".3f")
show("Model decay: survival after one lifetime", survival[1], "", ".4f")
show("Model decay: exponential law", np.exp(-1), "", ".4f")
show("Cold radiation temperature", T_cold, "K", ".1f")
show("Photon number per mode, cold", photons_cold, "", ".3f")
show("Thermal factor, cold", factor_cold, "", ".3f")
show("Radiative relaxation rate, cold", rate_cold, "1/s")
show("Room radiation temperature", T_room, "K", ".0f")
show("Photon number per mode, room", photons_room, "", ".1f")
show("Thermal factor, room", factor_room, "", ".1f")
show("Radiative relaxation rate, room", rate_room, "1/s")
show("Refractive index of silicon (rough input)", index_si, "", ".1f")
show("Bulk dielectric factor, index cubed", medium_factor, "", ".1f")
show("Mode-sum dielectric factor", medium_box / small_box, "", ".2f")
show("Bulk silicon rate, zero temperature", rate * medium_factor, "1/s")
show("Bulk silicon rate, cold", rate_cold * medium_factor, "1/s")
show("Bulk silicon rate, room radiation", rate_upper, "1/s")
show("Measured relaxation rate (rough input)", measured_rate, "1/s", ".0e")
show("Vacuum rate / measured rate", rate / measured_rate, "", ".1e")
show("Bulk room-radiation rate / measured", rate_upper / measured_rate,
     "", ".1e")
show("Resonator quality factor (input)", Q_res, "", ".0e")
show("Resonator mode volume (input)", V_res * 1e18, "um^3", ".0e")
show("Resonator zero-point field", b_vac, "T")
show("Spin-resonator coupling / 2 pi", coupling / (2 * np.pi), "Hz", ".1f")
show("Resonator linewidth kappa / 2 pi", kappa / (2 * np.pi), "Hz")
show("Resonator enhancement factor", enhancement)
show("Resonator emission rate, formula", rate_resonator, "1/s", ".4f")
show("Resonator emission rate, eigenvalue", slow, "1/s", ".4f")
show("Donor g factor (rough input)", g_donor, "", ".4f")
show("Rate change from donor g factor", 100 * g_change, "%", ".2f")
show("Hyperfine constant (rough input)", hyperfine / 1e9, "GHz", ".2f")
show("Relative rate, lower hyperfine line", relative[0], "", ".4f")
show("Relative rate, upper hyperfine line", relative[1], "", ".4f")
show("Donor radius (rough input)", donor_radius * 1e9, "nm", ".1f")
show("Wave number in silicon times donor radius", size_ratio, "", ".1e")
show("Equal-rate electric dipole length", electric_length * 1e9, "nm")
print("checks complete")
```

Output:

```
Transition frequency: 10.0 GHz
Free-electron g factor: 2.00232
Magnetic field for this frequency: 0.3568 T
Photon energy: 4.1357e-05 eV
Vacuum wavelength: 29.98 mm
Cartesian sum of squared spin elements: 0.500
Fine-structure constant: 7.297353e-03
Angular frequency: 1.5198e-06 atomic units
Vacuum emission rate: 4.8543e-29 atomic units
Atomic unit of time: 2.4189e-17 s
Vacuum emission rate: 2.007e-12 1/s
Vacuum radiative lifetime: 4.983e+11 s
Vacuum radiative lifetime: 1.580e+04 years
Mode-sum rate, box of 24 wavelengths: 2.0120e-12 1/s
  deviation from formula: 0.255 %
Mode-sum rate, box of 48 wavelengths: 2.0081e-12 1/s
  deviation from formula: 0.064 %
Model decay: survival after one lifetime: 0.3690
Model decay: exponential law: 0.3679
Cold radiation temperature: 1.2 K
Photon number per mode, cold: 2.034
Thermal factor, cold: 5.067
Radiative relaxation rate, cold: 1.017e-11 1/s
Room radiation temperature: 300 K
Photon number per mode, room: 624.6
Thermal factor, room: 1250.2
Radiative relaxation rate, room: 2.509e-09 1/s
Refractive index of silicon (rough input): 3.4
Bulk dielectric factor, index cubed: 39.3
Mode-sum dielectric factor: 39.21
Bulk silicon rate, zero temperature: 7.888e-11 1/s
Bulk silicon rate, cold: 3.997e-10 1/s
Bulk silicon rate, room radiation: 9.861e-08 1/s
Measured relaxation rate (rough input): 1e-04 1/s
Vacuum rate / measured rate: 2.0e-08
Bulk room-radiation rate / measured: 9.9e-04
Resonator quality factor (input): 1e+05
Resonator mode volume (input): 3e+05 um^3
Resonator zero-point field: 3.725e-09 T
Spin-resonator coupling / 2 pi: 52.2 Hz
Resonator linewidth kappa / 2 pi: 1.000e+05 Hz
Resonator enhancement factor: 3.412e+11
Resonator emission rate, formula: 0.6848 1/s
Resonator emission rate, eigenvalue: 0.6848 1/s
Donor g factor (rough input): 1.9985
Rate change from donor g factor: -0.38 %
Hyperfine constant (rough input): 0.12 GHz
Relative rate, lower hyperfine line: 0.9823
Relative rate, upper hyperfine line: 1.0182
Donor radius (rough input): 2.0 nm
Wave number in silicon times donor radius: 1.4e-06
Equal-rate electric dipole length: 2.734e-04 nm
checks complete
```
